# Fermi Broadening and Grünewald Recovery of Densities of States from Transistors: a program that tests the result

```python
# Gruenewald inversion of a linear-regime transfer curve, tested on synthetic data.
# Result under test:
#   (kT/e) [exp(v) - v - 1] = (d/G0) * integral of F dG,   v = e V0 / kT,
#   F = C (U - V0) / eps,   D = (eps / 2 e^2) d^2(F^2)/dV0^2,
#   D = N * pi a / sin(pi a) for an exponential tail N of width kT0, a = T/T0.
# U: gate voltage from flat band; V0: interface potential; G: sheet conductance;
# G0: G at flat band; d: film thickness; C: insulator capacitance per area;
# F: film field at the interface; D: broadened and N: true density of states.
# Lengths are in cm, energies in eV, potentials in V; accumulation is positive.
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid, quad, simpson, solve_ivp
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq
from scipy.special import expit

q = const.e
kT = const.k * 300.0 / q
eps0 = const.epsilon_0 / 100.0
eps = 3.0 * eps0
oxide = 300e-7
C = 3.9 * eps0 / oxide
film, thick_film = 50e-7, 400e-7
width, edge_dos, fermi_depth = 0.060, 1e21, 0.50
band_mobility = 10.0

# Excess charge density: truncated exponential tail plus mobile carriers.
potential = np.linspace(0.0, 0.45, 901)
depth = np.linspace(0.0, 1.4, 2801)
tail = edge_dos * np.exp(-depth / width)
flat_filling = expit((depth - fermi_depth) / kT)
trapped = np.array([simpson(tail * (expit((depth - fermi_depth + V) / kT)
                                    - flat_filling), x=depth) for V in potential])
mobile_flat = edge_dos * kT * np.exp(-fermi_depth / kT)
density = CubicSpline(potential, trapped + mobile_flat * np.expm1(potential / kT))
density_integral = density.antiderivative()
nodes, weights = np.polynomial.legendre.leggauss(200)
nodes, weights = (nodes + 1) / 2, weights / 2


def profile(T, V0):
    """Back potential, potentials and position weights; V = Vback cosh(t)."""
    back = V0 / np.cosh(T)
    t = T * nodes
    V = back * np.cosh(t)
    field = np.sqrt(2*q/eps * (density_integral(V) - density_integral(back)))
    return back, V, T * weights * back * np.sinh(t) / field


def forward(d):
    """Finite film with zero field at its back: V0, U, G, Vback, F."""
    rows = [(0.0, 0.0, q * band_mobility * mobile_flat * d, 0.0, 0.0)]
    for V0 in np.linspace(0.0, 0.40, 161)[1:]:
        T = brentq(lambda s: profile(s, V0)[2].sum() / d - 1, 0.02, 60.0)
        back, V, dx = profile(T, V0)
        F = np.sqrt(2*q/eps * (density_integral(V0) - density_integral(back)))
        G = q * band_mobility * mobile_flat * np.sum(dx * np.exp(V / kT))
        rows.append((V0, V0 + eps * F / C, G, back, F))
    return np.array(rows).T


def invert(U, G, G0, d, keep_drop=True):
    """Interface potential and field from the transfer curve."""
    V = np.zeros_like(U)
    for _ in range(14):
        F = C * (U - keep_drop * V) / eps
        y = np.maximum(d / (G0 * kT) * cumulative_trapezoid(F, G, initial=0), 1e-12)
        v = np.sqrt(2 * y)
        for _ in range(12):
            v = v - (v - np.log1p(y + v)) / (1 - 1 / (1 + y + v))
        V = kT * v
    return V, C * (U - keep_drop * V) / eps


def states(V, F):
    """Potential grid, broadened density, corrected density, tail width."""
    use = V > 0.15
    g = np.polynomial.Polynomial.fit(V[use], np.log(F[use]**2), 5)
    x = np.linspace(0.18, 0.96 * V.max(), 60)
    D = eps / (2*q) * np.exp(g(x)) * (g.deriv()(x)**2 + g.deriv(2)(x))
    slope = np.polyfit(x, np.log(D), 1)[0]
    return x, D, D * np.sinc(kT * slope), 1 / slope


def true_dos(V):
    return edge_dos * np.exp(-(fermi_depth - V) / width)


# Thermal broadening factor by quadrature of the Fermi-function derivative.
a = kT / width
broadening = np.pi * a / np.sin(np.pi * a)
direct = quad(lambda z: np.exp(a*z) / (4*np.cosh(z/2)**2), -60, 60,
              points=[0], limit=200)[0]
assert abs(direct / broadening - 1) < 1e-7

# Forward solution against direct integration of Poisson's equation.
thin = forward(film)
i = 100
ode = solve_ivp(lambda s, z: [z[1], film**2 * q / eps * density(z[0]),
                              np.exp(z[0] / kT)],
                (0, 1), [thin[3, i], 0, 0], method="DOP853", rtol=1e-10, atol=1e-13)
V_ode, F_ode, mean_exp = ode.y[:, -1]
assert abs(V_ode / thin[0, i] - 1) < 1e-4
assert abs(F_ode / film / thin[4, i] - 1) < 1e-4
assert abs(mean_exp * thin[2, 0] / thin[2, i] - 1) < 1e-3

# Thick film: the assumptions of the inversion hold.
thick = forward(thick_film)
assert min(thin[1, -1], thick[1, -1]) > 20
U_fine = np.linspace(0, 20, 401)
G_thick = np.exp(CubicSpline(thick[1], np.log(thick[2]))(U_fine))
V_thick, F_thick = invert(U_fine, G_thick, G_thick[0], thick_film)
error_thick = np.max(np.abs(V_thick - CubicSpline(thick[1], thick[0])(U_fine)))
x_t, D_t, N_t, width_thick = states(V_thick, F_thick)
dos_error_thick = np.max(np.abs(N_t / true_dos(x_t) - 1))
middle_ratio = D_t[30] / true_dos(x_t[30])
assert error_thick < 2e-4
assert abs(width_thick / width - 1) < 0.04
assert dos_error_thick < 0.08
assert abs(middle_ratio / broadening - 1) < 0.05

# Thin film: the worked example.
U = np.linspace(0, 20, 101)
G_curve = CubicSpline(thin[1], np.log(thin[2]))
G = np.exp(G_curve(U))
V_true = CubicSpline(thin[1], thin[0])(U)
V_rec, F_rec = invert(U, G, G[0], film)
x, D, N, width_rec = states(V_rec, F_rec)
error_thin = np.max(np.abs(V_rec - V_true)[V_true > 0.15])
dos_error = np.max(np.abs(N / true_dos(x) - 1))
assert error_thin < kT / 5
assert abs(width_rec / width - 1) < 0.10
assert dos_error < 0.20


def summary(U_in, G_in, G0, keep_drop=True):
    V, F = invert(U_in, G_in, G0, film, keep_drop)
    grid, _, N_in, w = states(V, F)
    return w, np.exp(np.interp(0.28, grid, np.log(N_in))) / true_dos(0.28), V[-1]


# Sensitivity to neglected effects and to errors of the inputs.
contact_RW, channel = 1e4, 100e-4
G_contact = 1 / (1 / G + contact_RW / channel)
drain = 1.0
shifts = (np.arange(40) + 0.5) / 40 * drain
G_drain = np.mean([np.exp(G_curve(np.maximum(U - s, 0))) for s in shifts], axis=0)
cases = [("V0 kept in gate drop", summary(U, G, G[0])),
         ("V0 neglected beside U", summary(U, G, G[0], False)),
         ("contact resistance", summary(U, G_contact, G_contact[0])),
         ("drain voltage 1 V", summary(U, G_drain, G[0])),
         ("flat band wrong by 1 V", summary(U[5:] - U[5], G[5:], G[5])),
         ("G0 doubled", summary(U, G, 2 * G[0]))]
shift = cases[-1][1][2] - cases[0][1][2]
assert abs(shift / (-kT * np.log(2)) - 1) < 0.03
rng = np.random.default_rng(7)
noisy = np.array([summary(U, G * (1 + 0.01 * rng.standard_normal(U.size)), G[0])[:2]
                  for _ in range(100)])
assert abs(noisy[:, 0].mean() / width_rec - 1) < 0.10
assert noisy[:, 0].std() < 0.15 * width

print(f"Thermal energy kT at 300 K: {1e3*kT:.2f} meV")
print(f"Film {film*1e7:.0f} nm, oxide {oxide*1e7:.0f} nm, C = {C*1e9:.2f} nF/cm2")
print(f"Relative permittivities: film {eps/eps0:.1f}, oxide {C*oxide/eps0:.1f}")
print(f"Tail width {1e3*width:.1f} meV, edge density {edge_dos:.1e} /(eV cm3)")
print(f"Flat-band Fermi depth {fermi_depth:.2f} eV, mobility {band_mobility:.0f} cm2/Vs")
debye = np.sqrt(eps / (q * density(0.0, 1)))
print(f"Flat-band screening length: {debye*1e7:.1f} nm")
print(f"T/T0 = {a:.4f}, broadening factor = {broadening:.4f} (quadrature {direct:.4f})")
print(f"Thick control film: {thick_film*1e7:.0f} nm, gate step {U_fine[1]:.2f} V")
print(f"Thick film: largest V0 error {1e3*error_thick:.3f} mV")
print(f"Thick film: tail width {1e3*width_thick:.2f} meV")
print(f"Thick film: largest corrected DOS error {100*dos_error_thick:.1f} %")
print(f"Thick film: uncorrected/true DOS at mid-window {middle_ratio:.3f}")
print(f"Thin film, gate step {U[1]:.1f} V:")
for j in (5, 10, 25, 50, 100):
    print(f" U={U[j]:.0f} V: G={G[j]:.3e} S, V0 true {1e3*V_true[j]:.2f},"
          f" recovered {1e3*V_rec[j]:.2f} mV")
print(f"Flat-band sheet conductance G0: {G[0]:.3e} S")
print(f"Largest V0 error above 150 mV: {1e3*error_thin:.2f} mV")
print(f"DOS window, depth from mobility edge: {fermi_depth-x[-1]:.3f}"
      f" to {fermi_depth-x[0]:.3f} eV")
for level in (0.30, 0.25, 0.20, 0.15):
    V = fermi_depth - level
    raw, corrected = [np.exp(np.interp(V, x, np.log(A))) for A in (D, N)]
    print(f" depth {level:.2f} eV: true {true_dos(V):.3e}, raw {raw:.3e},"
          f" corrected {corrected:.3e} /(eV cm3)")
print(f"Recovered tail width: {1e3*width_rec:.2f} meV")
print(f"Largest corrected DOS error: {100*dos_error:.1f} %")
print("Case: tail width; corrected/true DOS at V0 = 280 mV; V0 at last point")
for name, (w, ratio, last) in cases:
    print(f" {name}: {1e3*w:.2f} meV; {ratio:.3f}; {1e3*last:.2f} mV")
print(f"V0 shift for doubled G0: {1e3*shift:.2f} mV; -kT ln2: {-1e3*kT*np.log(2):.2f} mV")
print(f"Contact R*W {contact_RW:.0e} ohm cm, channel length {channel*1e4:.0f} um")
print(f"Contact share of total resistance at 20 V: {100*(1-G_contact[-1]/G[-1]):.2f} %")
print(f"1 % noise, 100 runs: width {1e3*noisy[:,0].mean():.2f}"
      f" +/- {1e3*noisy[:,0].std():.2f} meV")
print(f"1 % noise: DOS ratio at 280 mV {noisy[:,1].mean():.3f} +/- {noisy[:,1].std():.3f}")
V_end = V_true[-1]
F_end = C * (U[-1] - V_end) / eps
n_end = float(density(V_end))
layer = 1.5e-7
print(f"Back-surface potential at 20 V: {1e3*np.interp(20, thin[1], thin[3]):.2f} mV")
print(f"Fields at 20 V: oxide {(20-V_end)/oxide/1e6:.3f}, film {F_end/1e6:.3f} MV/cm")
print(f"Interface carrier density at 20 V: {n_end:.3e} /cm3")
print(f"Charge width (sheet density/interface density): {eps*F_end/(q*n_end)*1e7:.2f} nm")
print(f"Interface field times a {layer*1e7:.1f} nm layer: {1e3*F_end*layer:.1f} mV")
print(f"Occupation at mobility edge, 20 V: {expit((V_end-fermi_depth)/kT):.5f}")
print(f"Effective mobility G/(C U) at 20 V: {G[-1]/(C*20):.4f} cm2/Vs")
print("OK")
```

Printed output:

```
Thermal energy kT at 300 K: 25.85 meV
Film 50 nm, oxide 300 nm, C = 11.51 nF/cm2
Relative permittivities: film 3.0, oxide 3.9
Tail width 60.0 meV, edge density 1.0e+21 /(eV cm3)
Flat-band Fermi depth 0.50 eV, mobility 10 cm2/Vs
Flat-band screening length: 22.3 nm
T/T0 = 0.4309, broadening factor = 1.3862 (quadrature 1.3862)
Thick control film: 400 nm, gate step 0.05 V
Thick film: largest V0 error 0.016 mV
Thick film: tail width 60.39 meV
Thick film: largest corrected DOS error 1.7 %
Thick film: uncorrected/true DOS at mid-window 1.382
Thin film, gate step 0.2 V:
 U=1 V: G=3.126e-12 S, V0 true 72.48, recovered 72.40 mV
 U=2 V: G=9.463e-12 S, V0 true 122.17, recovered 122.23 mV
 U=5 V: G=1.032e-10 S, V0 true 212.25, recovered 212.28 mV
 U=10 V: G=1.035e-09 S, V0 true 291.32, recovered 291.32 mV
 U=20 V: G=1.239e-08 S, V0 true 374.12, recovered 374.12 mV
Flat-band sheet conductance G0: 8.252e-13 S
Largest V0 error above 150 mV: 0.06 mV
DOS window, depth from mobility edge: 0.141 to 0.320 eV
 depth 0.30 eV: true 6.738e+18, raw 9.333e+18, corrected 6.764e+18 /(eV cm3)
 depth 0.25 eV: true 1.550e+19, raw 2.145e+19, corrected 1.555e+19 /(eV cm3)
 depth 0.20 eV: true 3.567e+19, raw 4.913e+19, corrected 3.561e+19 /(eV cm3)
 depth 0.15 eV: true 8.208e+19, raw 1.116e+20, corrected 8.087e+19 /(eV cm3)
Recovered tail width: 60.41 meV
Largest corrected DOS error: 1.7 %
Case: tail width; corrected/true DOS at V0 = 280 mV; V0 at last point
 V0 kept in gate drop: 60.41 meV; 1.001; 374.12 mV
 V0 neglected beside U: 60.98 meV; 1.029; 374.69 mV
 contact resistance: 59.97 meV; 0.999; 373.76 mV
 drain voltage 1 V: 61.09 meV; 1.029; 371.93 mV
 flat band wrong by 1 V: 59.31 meV; 1.693; 338.01 mV
 G0 doubled: 60.47 meV; 1.348; 356.23 mV
V0 shift for doubled G0: -17.89 mV; -kT ln2: -17.92 mV
Contact R*W 1e+04 ohm cm, channel length 100 um
Contact share of total resistance at 20 V: 1.22 %
1 % noise, 100 runs: width 60.47 +/- 0.38 meV
1 % noise: DOS ratio at 280 mV 1.003 +/- 0.007
Back-surface potential at 20 V: 28.91 mV
Fields at 20 V: oxide 0.654, film 0.850 MV/cm
Interface carrier density at 20 V: 1.004e+19 /cm3
Charge width (sheet density/interface density): 1.41 nm
Interface field times a 1.5 nm layer: 127.6 mV
Occupation at mobility edge, 20 V: 0.00762
Effective mobility G/(C U) at 20 V: 0.0538 cm2/Vs
OK
```
